# Why relaxing nuclei in a static field can raise molecular polarizability: test program

```python
"""
Result under test: when nuclei relax in a weak static field, the polarizability
rises from alpha_clamped to alpha_clamped + sum_a p_a^2 / omega_a^2.
p_a     : dipole derivative along mass-weighted normal coordinate a
omega_a : angular frequency of that mode (omega_a^2 is its force constant)
P, K    : Cartesian dipole derivatives and Cartesian force constants
s       : shift of the hydrogen pair relative to the carbon pair in C2H2
Z, k    : dipole derivative and force constant for s
Atomic units are used internally. Atom order is H, C, C, H along z.
One side uses field-free P and K; the other reoptimizes nuclei in the field.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
PC = const.physical_constants
BOHR_PM = PC['Bohr radius'][0] * 1e12
BOHR_ANG = PC['Bohr radius'][0] * 1e10
FIELD_MV_CM = PC['atomic unit of electric field'][0] / 1e8
HARTREE_MEV = PC['Hartree energy in eV'][0] * 1000
HARTREE_CM = PC['hartree-inverse meter relationship'][0] / 100
KELVIN = PC['kelvin-hartree relationship'][0]

SYMBOLS = ['H', 'C', 'C', 'H']
CHARGES = np.array([1.0, 6.0, 6.0, 1.0])
BASIS = {'C': gto.basis.load('aug-cc-pvdz', 'C'),
         'H': gto.basis.load('cc-pvdz', 'H')}
# Larger sets without f functions on C and without d functions on H.
LARGE = {'C': [b for b in gto.basis.load('aug-cc-pvtz', 'C') if b[0] <= 2],
         'H': [b for b in gto.basis.load('cc-pvtz', 'H') if b[0] <= 1]}
NO_FIELD = np.zeros(3)


def make_mol(xyz, basis=BASIS):
    atoms = [[sym, tuple(pos)] for sym, pos in zip(SYMBOLS, xyz)]
    return gto.M(atom=atoms, basis=basis, unit='Bohr', verbose=0)


def position_matrices(mol):
    with mol.with_common_orig((0.0, 0.0, 0.0)):
        return mol.intor('int1e_r', comp=3)


def solve(mol, field, guess=None, eri=None):
    """RHF in a uniform field: returns mean field, total energy, dipole."""
    r = position_matrices(mol)
    core = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    core = core + np.einsum('x,xij->ij', field, r)
    mf = scf.RHF(mol)
    mf.get_hcore = lambda *args: core
    if eri is not None:
        mf._eri = eri
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-7
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    assert mf.converged
    nuclear_dipole = CHARGES @ mol.atom_coords()
    density = mf.make_rdm1()
    dipole = nuclear_dipole - np.einsum('xij,ji->x', r, density)
    return mf, mf.e_tot - field @ nuclear_dipole, dipole


def energy_gradient(xyz, field, guess=None):
    """Energy, dipole, nuclear gradient and density in the field."""
    mol = make_mol(xyz)
    mf, energy, dipole = solve(mol, field, guess)
    density = mf.make_rdm1()
    grad = np.array(mf.nuc_grad_method().kernel())
    if np.any(field):
        # Add the motion of the basis functions in the field operator.
        step = 1e-3
        for atom in range(4):
            for axis in range(3):
                value = []
                for sign in (1, -1):
                    moved = xyz.copy()
                    moved[atom, axis] += sign * step
                    r = position_matrices(make_mol(moved))
                    value.append(np.einsum('x,xij,ji->', field, r, density))
                grad[atom, axis] += (value[0] - value[1]) / (2 * step)
        grad -= CHARGES[:, None] * field
    return energy, dipole, grad, density


def linear_geometry(cc, ch):
    z = np.array([-cc / 2 - ch, -cc / 2, cc / 2, cc / 2 + ch])
    return np.column_stack([np.zeros(4), np.zeros(4), z])


# Field-free minimum: quasi-Newton search in the two bond lengths.
bonds = np.array([2.25, 2.02])
curvature = np.diag([1.1, 0.8])
density0 = old_slope = old_step = None
for cycle in range(15):
    eq = linear_geometry(*bonds)
    energy0, dipole0, grad0, density0 = energy_gradient(eq, NO_FIELD, density0)
    gz = grad0[:, 2]
    slope = np.array([(gz[2] + gz[3] - gz[0] - gz[1]) / 2, gz[3] - gz[0]])
    if np.max(np.abs(slope)) < 3e-6:
        break
    if old_slope is not None:
        miss = slope - old_slope - curvature @ old_step
        if abs(miss @ old_step) > 1e-12:
            curvature += np.outer(miss, miss) / (miss @ old_step)
    old_slope, old_step = slope, -np.linalg.solve(curvature, slope)
    bonds = bonds + old_step
assert np.max(np.abs(slope)) < 3e-6
assert np.linalg.norm(dipole0) < 1e-5

# Field-free force constants and dipole derivatives by displacement.
# Mirror symmetry makes the perpendicular response odd; inversion relates ends.
delta = 0.01
K, P = {}, {}
for axis in (0, 2):
    columns, charges = [], []
    for atom in (0, 1):
        moved = eq.copy()
        moved[atom, axis] += delta
        _, dip, grad, _ = energy_gradient(moved, NO_FIELD, density0)
        if axis == 0:
            columns.append(grad[:, axis] / delta)
            charges.append(dip[axis] / delta)
        else:
            moved[atom, axis] -= 2 * delta
            _, dip2, grad2, _ = energy_gradient(moved, NO_FIELD, density0)
            columns.append((grad[:, axis] - grad2[:, axis]) / (2 * delta))
            charges.append((dip[axis] - dip2[axis]) / (2 * delta))
    matrix = np.column_stack([columns[0], columns[1],
                              columns[1][::-1], columns[0][::-1]])
    assert np.max(np.abs(matrix - matrix.T)) < 2e-3
    K[axis] = (matrix + matrix.T) / 2
    P[axis] = np.array([charges[0], charges[1], charges[1], charges[0]])
    assert abs(P[axis].sum()) < 2e-3


def inverse_without_rigid_motion(matrix):
    value, vector = np.linalg.eigh(matrix)
    keep = value > 5e-3
    return (vector[:, keep] / value[keep]) @ vector[:, keep].T


inverse = {axis: inverse_without_rigid_motion(K[axis]) for axis in (0, 2)}
inverse[1] = inverse[0]


def normal_modes(axis, masses):
    scale = 1 / np.sqrt(masses)
    value, vector = np.linalg.eigh(K[axis] * np.outer(scale, scale))
    rigid = 2 if axis == 0 else 1
    keep = np.sort(np.argsort(np.abs(value))[rigid:])
    assert np.all(value[keep] > 0)
    p = (P[axis] * scale) @ vector[:, keep]
    return np.sqrt(value[keep]), p, p**2 / value[keep]


mass_h = PC['proton-electron mass ratio'][0] + 1
mass_d = PC['deuteron-electron mass ratio'][0] + 1
mass_c = 12 * const.atomic_mass / const.m_e
masses_h = np.array([mass_h, mass_c, mass_c, mass_h])
masses_d = np.array([mass_d, mass_c, mass_c, mass_d])

# Reoptimize every nucleus in a field; Newton steps exclude rigid motions.
field_size = 5.0 / FIELD_MV_CM
polar = np.array([0.5, -0.5, -0.5, 0.5])
result = {}
for axis in (0, 2):
    field = np.zeros(3)
    field[axis] = field_size
    xyz, density = eq.copy(), density0
    for cycle in range(10):
        energy, dip, grad, density = energy_gradient(xyz, field, density)
        if cycle == 0:
            clamped_energy, clamped_dipole = energy, dip[axis]
            grad_plus = grad.copy()
        if np.max(np.abs(grad)) < 1e-6:
            break
        for direction in range(3):
            xyz[:, direction] -= inverse[direction] @ grad[:, direction]
    assert np.max(np.abs(grad)) < 1e-6
    # Opposite fields separate the linear force from the quadratic force.
    _, _, grad_minus, _ = energy_gradient(eq, -field, density0)
    linear_force = (grad_minus - grad_plus)[:, axis] / (2 * field_size)
    even_gradient = (grad_plus + grad_minus - 2 * grad0)[:, axis]
    alpha_slope = -even_gradient / field_size**2
    _, bare_energy, _ = solve(make_mol(xyz), NO_FIELD, density0)
    freq, p, terms = normal_modes(axis, masses_h)
    freq_d, _, terms_d = normal_modes(axis, masses_d)
    Z = 2 * P[axis][0]
    k = polar @ K[axis] @ polar
    shift = (xyz[0, axis] + xyz[3, axis] - xyz[1, axis] - xyz[2, axis]) / 2
    row = dict(clamped=clamped_dipole / field_size,
               relaxed=dip[axis] / field_size, formula=terms.sum(),
               deuterium=terms_d.sum(), freq=freq, freq_d=freq_d, p=p,
               terms=terms, terms_d=terms_d, Z=Z, k=k, shift=shift,
               alpha_slope=alpha_slope[3],
               gain=clamped_energy - energy, cost=bare_energy - energy0)
    row['rise'] = row['relaxed'] - row['clamped']
    result[axis] = row
    half = row['formula'] * field_size**2 / 2
    assert np.max(np.abs(linear_force - P[axis])) < 3e-3
    # Three percent allows finite-field nonlinearity and difference errors.
    assert abs(row['rise'] / row['formula'] - 1) < 0.03
    assert abs(row['gain'] / half - 1) < 0.03
    assert abs(row['cost'] / half - 1) < 0.03
    assert abs(shift / (Z * field_size / k) - 1) < 0.03
    assert abs(Z**2 / k / row['formula'] - 1) < 0.01
    assert abs(row['deuterium'] / row['formula'] - 1) < 2e-3
    assert row['gain'] > 0 and row['rise'] > 0

perp, para = result[0], result[2]

# Slope of the clamped parallel polarizability when one H moves outward.
axial_field = np.array([0.0, 0.0, field_size])
moved_alpha = []
for sign in (1, -1):
    moved = eq.copy()
    moved[3, 2] += sign * 0.02
    mol = make_mol(moved)
    up = solve(mol, axial_field, density0)[2][2]
    down = solve(mol, -axial_field, density0)[2][2]
    moved_alpha.append((up - down) / (2 * field_size))
slope_by_motion = (moved_alpha[0] - moved_alpha[1]) / 0.04
# Ten percent allows gradient noise divided by the square of a small field.
assert abs(para['alpha_slope'] / slope_by_motion - 1) < 0.10

# Quantum oscillator response at 0 K and 300 K, from diagonalization.
active = np.argmax(perp['terms'])
omega, p_active = perp['freq'][active], perp['p'][active]
levels = 80
ladder = np.diag(np.sqrt(np.arange(1, levels)), 1)
coordinate = (ladder + ladder.T) / np.sqrt(2 * omega)
oscillator = np.diag(omega * (np.arange(levels) + 0.5))
value, vector = np.linalg.eigh(oscillator - field_size * p_active * coordinate)
state_dipole = p_active * np.einsum('in,ij,jn->n', vector, coordinate, vector)
weight = np.exp(-(value - value[0]) / (300 * KELVIN))
quantum_0 = state_dipole[0] / field_size
quantum_300 = weight @ state_dipole / weight.sum() / field_size
for response_value in (quantum_0, quantum_300):
    assert abs(response_value / perp['terms'][active] - 1) < 1e-5


def energy_response(basis, correlated=False):
    """Response from energies alone; bends keep each C-H length fixed."""
    s, f = 0.04, 0.003
    bent, stretched = eq.copy(), eq.copy()
    bent[[0, 3], 0] = s
    axial = np.sqrt(bonds[1]**2 - s**2)
    bent[0, 2], bent[3, 2] = eq[1, 2] - axial, eq[2, 2] + axial
    stretched[[0, 3], 2] += s
    guess = None

    def energies(xyz, fields):
        nonlocal guess
        mol = make_mol(xyz, basis)
        eri = mol.intor('int2e', aosym='s8')
        values = []
        for vector_field in fields:
            mf, energy, _ = solve(mol, np.array(vector_field), guess, eri)
            guess = mf.make_rdm1()
            if correlated:
                energy += float(mp.MP2(mf, frozen=2).kernel()[0])
            values.append(energy)
        return values

    e0, ex, ez = energies(eq, [(0., 0., 0.), (f, 0., 0.), (0., 0., f)])
    bend = energies(bent, [(0., 0., 0.), (f, 0., 0.), (-f, 0., 0.)])
    stretch = energies(stretched, [(0., 0., 0.), (0., 0., f), (0., 0., -f)])
    answer = {}
    for axis, ef, moved in ((0, ex, bend), (2, ez, stretch)):
        clamped = 2 * (e0 - ef) / f**2
        Z = (moved[2] - moved[1]) / (2 * f * s)
        k = 2 * (moved[0] - e0) / s**2
        displaced_alpha = (2 * moved[0] - moved[1] - moved[2]) / f**2
        answer[axis] = dict(clamped=clamped, nuclear=Z**2 / k, k=k,
                            curvature=(displaced_alpha - clamped) / s**2)
    return answer


base = energy_response(BASIS)
large = energy_response(LARGE)
mp2 = energy_response(BASIS, correlated=True)
for axis in (0, 2):
    assert abs(base[axis]['nuclear'] / result[axis]['formula'] - 1) < 0.03
    assert abs(base[axis]['clamped'] / result[axis]['clamped'] - 1) < 0.005
    assert mp2[axis]['k'] > 0 and mp2[axis]['nuclear'] > 0
assert abs(large[0]['clamped'] / base[0]['clamped'] - 1) < 0.06
assert abs(large[0]['nuclear'] / base[0]['nuclear'] - 1) < 0.30

reduced_mass = 2 * mass_h * mass_c / (mass_h + mass_c)
assert abs(np.sqrt(perp['k'] / reduced_mass) / omega - 1) < 0.01
mean_s2 = 1 / (2 * reduced_mass * omega)
zero_point = base[0]['curvature'] * mean_s2
alignment = abs(para['clamped'] - perp['clamped']) * field_size**2 / 2
assert alignment < 300 * KELVIN

average = {name: (2 * perp[name] + para[name]) / 3
           for name in ('clamped', 'relaxed')}
print('C2H2, RHF; aug-cc-pVDZ on C, cc-pVDZ on H')
print(f'C-C, C-H lengths: {bonds[0]*BOHR_PM:.2f}, {bonds[1]*BOHR_PM:.2f} pm')
print(f'Field: {field_size*FIELD_MV_CM:.2f} MV/cm = {field_size:.6e} a.u.')
for name, row in (('Perpendicular', perp), ('Parallel', para)):
    print(f'{name}: clamped alpha = {row["clamped"]:.4f} a.u.')
    print(f'  relaxed alpha = {row["relaxed"]:.4f} a.u.')
    print(f'  rise by reoptimization = {row["rise"]:.4f} a.u.')
    print(f'  rise by mode sum = {row["formula"]:.4f} a.u.')
    print(f'  rise / clamped = {100*row["rise"]/row["clamped"]:.2f} %')
    print(f'  Z = {row["Z"]:.4f} e; k = {row["k"]:.5f} hartree/bohr^2')
    print(f'  H-pair shift against C pair = {row["shift"]*BOHR_PM:.4f} pm')
    print(f'  net energy lowering = {row["gain"]*HARTREE_MEV:.6f} meV')
    print(f'  elastic energy cost = {row["cost"]*HARTREE_MEV:.6f} meV')
    for w, term in zip(row['freq'], row['terms']):
        print(f'  mode {w*HARTREE_CM:.1f} cm^-1: adds {term:.5f} a.u.')
    print(f'  mode sum with D masses = {row["deuterium"]:.4f} a.u.')
print(f'Parallel alpha slope per outward H shift, from forces: '
      f'{para["alpha_slope"]:.2f} a.u.')
print(f'Same slope, from moving H: {slope_by_motion:.2f} a.u.')
bend_d = perp['freq_d'][np.argmax(perp['terms_d'])]
print(f'Cis bend with D masses: {bend_d*HARTREE_CM:.1f} cm^-1')
print(f'Quantum bend response, 0 K: {quantum_0:.5f} a.u.')
print(f'Quantum bend response, 300 K: {quantum_300:.5f} a.u.')
for name in ('clamped', 'relaxed'):
    print(f'Average {name} alpha: {average[name]:.4f} a.u. = '
          f'{average[name]*BOHR_ANG**3:.4f} angstrom^3')
print(f'Average rise: {100*(average["relaxed"]/average["clamped"]-1):.2f} %')
print('Energy-only checks at the same RHF geometry (clamped; nuclear):')
for label, data in (('RHF base', base), ('RHF larger basis', large),
                    ('MP2 base', mp2)):
    for axis, name in ((0, 'perp'), (2, 'parallel')):
        print(f'  {label}, {name}: {data[axis]["clamped"]:.4f}; '
              f'{data[axis]["nuclear"]:.4f} a.u.')
for axis, name in ((0, 'perp'), (2, 'parallel')):
    dc = large[axis]['clamped'] - base[axis]['clamped']
    dn = large[axis]['nuclear'] - base[axis]['nuclear']
    print(f'Basis shift, {name} (clamped; nuclear): {dc:+.4f}; {dn:+.4f} a.u.')
print(f'Zero-point in-plane cis-bend shift of clamped perp alpha: '
      f'{zero_point:+.4f} a.u.')
print(f'Alignment energy: {alignment*HARTREE_MEV:.5f} meV')
print(f'Thermal energy at 300 K: {300*KELVIN*HARTREE_MEV:.3f} meV')
print('ALL CHECKS PASSED')
```

Printed output:

```
C2H2, RHF; aug-cc-pVDZ on C, cc-pVDZ on H
C-C, C-H lengths: 119.29, 106.35 pm
Field: 5.00 MV/cm = 9.723452e-04 a.u.
Perpendicular: clamped alpha = 18.2254 a.u.
  relaxed alpha = 22.7045 a.u.
  rise by reoptimization = 4.4791 a.u.
  rise by mode sum = 4.4788 a.u.
  rise / clamped = 24.58 %
  Z = 0.4739 e; k = 0.05015 hartree/bohr^2
  H-pair shift against C pair = 0.4863 pm
  net energy lowering = 0.057624 meV
  elastic energy cost = 0.057609 meV
  mode 752.0 cm^-1: adds 0.00000 a.u.
  mode 844.2 cm^-1: adds 4.47879 a.u.
  mode sum with D masses = 4.4788 a.u.
Parallel: clamped alpha = 31.0661 a.u.
  relaxed alpha = 31.2868 a.u.
  rise by reoptimization = 0.2208 a.u.
  rise by mode sum = 0.2205 a.u.
  rise / clamped = 0.71 %
  Z = 0.4440 e; k = 0.89397 hartree/bohr^2
  H-pair shift against C pair = 0.0256 pm
  net energy lowering = 0.002838 meV
  elastic energy cost = 0.002838 meV
  mode 2210.8 cm^-1: adds 0.00000 a.u.
  mode 3564.3 cm^-1: adds 0.22051 a.u.
  mode 3676.0 cm^-1: adds 0.00000 a.u.
  mode sum with D masses = 0.2205 a.u.
Parallel alpha slope per outward H shift, from forces: 7.26 a.u.
Same slope, from moving H: 7.27 a.u.
Cis bend with D masses: 619.9 cm^-1
Quantum bend response, 0 K: 4.47879 a.u.
Quantum bend response, 300 K: 4.47879 a.u.
Average clamped alpha: 22.5056 a.u. = 3.3350 angstrom^3
Average relaxed alpha: 25.5653 a.u. = 3.7884 angstrom^3
Average rise: 13.60 %
Energy-only checks at the same RHF geometry (clamped; nuclear):
  RHF base, perp: 18.2272; 4.4798 a.u.
  RHF base, parallel: 31.0671; 0.2203 a.u.
  RHF larger basis, perp: 19.0406; 4.3758 a.u.
  RHF larger basis, parallel: 31.0629; 0.2276 a.u.
  MP2 base, perp: 17.8635; 4.5285 a.u.
  MP2 base, parallel: 30.1944; 0.1868 a.u.
Basis shift, perp (clamped; nuclear): +0.8134; -0.1040 a.u.
Basis shift, parallel (clamped; nuclear): -0.0043; +0.0072 a.u.
Zero-point in-plane cis-bend shift of clamped perp alpha: +0.0162 a.u.
Alignment energy: 0.16518 meV
Thermal energy at 300 K: 25.852 meV
ALL CHECKS PASSED
```
